# Saturation density of disk-shaped precursors: random adsorption against close packing: verification in Python

```python
# Result under test: hard disks of diameter d = 0.70 nm, adsorbed one by one at
# random and irreversibly, saturate near 1.42 per nm^2; hexagonal close packing
# gives 2/(sqrt(3) d^2) = 2.36 per nm^2.
# Symbols: n = centres per nm^2, theta = n*pi*d^2/4 = covered fraction,
# F = fluence = arrivals per nm^2 that would react on free surface.
# All lengths are in nm; simulated surfaces are periodic.
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree, Delaunay

d = 0.70
side = 60 * d
box = np.array([side, side])
area = side**2
disk_area = np.pi * d**2 / 4


def resolve(points, box):
    """Accept points in list order unless an earlier accepted one is within d."""
    if len(points) < 2:
        return np.ones(len(points), dtype=bool)
    pairs = cKDTree(points, boxsize=box).query_pairs(d, output_type="ndarray")
    pairs = np.sort(pairs, axis=1)
    pairs = pairs[np.argsort(pairs[:, 0], kind="stable")]
    blocked = [False] * len(points)
    for first, second in pairs.tolist():
        if not blocked[first]:
            blocked[second] = True
    return ~np.array(blocked, dtype=bool)


def accepted_arrivals(centres, trial, box):
    """Indices of trial arrivals that stick, given the disks already present."""
    free = np.arange(len(trial))
    if len(centres):
        tree = cKDTree(centres, boxsize=box)
        dist = tree.query(trial, distance_upper_bound=d)[0]
        free = np.flatnonzero(np.isinf(dist))
    return free[resolve(trial[free], box)]


def prune(index, h, centres):
    """Drop squares that lie wholly inside the forbidden zone of one disk."""
    if len(index) == 0:
        return index
    dist = cKDTree(centres, boxsize=box).query((index + 0.5) * h)[0]
    return index[dist + h / np.sqrt(2) >= d]


def saturate(rng):
    """Random sequential adsorption until no hole is left; also gives fluences."""
    cells = 120
    h = side / cells
    grid = np.meshgrid(np.arange(cells), np.arange(cells), indexing="ij")
    index = np.stack(grid, axis=-1).reshape(-1, 2)
    quarters = np.array([[0, 0], [0, 1], [1, 0], [1, 1]])
    centres, fluences, clock, rounds = np.empty((0, 2)), [], 0.0, 0
    while len(index):
        rounds += 1
        assert rounds < 200
        chosen = index[rng.integers(len(index), size=len(index) + 20)]
        trial = ((chosen + rng.random(chosen.shape)) * h) % side
        waits = rng.exponential(1 / (len(index) * h**2), len(trial))
        arrival = clock + np.cumsum(waits)
        kept = accepted_arrivals(centres, trial, box)
        centres = np.vstack([centres, trial[kept]])
        fluences.append(arrival[kept])
        clock = arrival[-1]
        index = prune(index, h, centres)
        if len(index) < cells**2 / 2:
            index = (2 * index[:, None, :] + quarters).reshape(-1, 2)
            h /= 2
            index = prune(index, h, centres)
    return centres, np.concatenate(fluences)


def triangle_data(points, box):
    """Areas, circumradii and shortest sides of the periodic Delaunay triangles."""
    shifts = [(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1)]
    padded = np.vstack([points + np.array(s) * box for s in shifts])
    margin = 4 * d
    near = np.all((padded > -margin) & (padded < box + margin), axis=1)
    padded = padded[near]
    corners = padded[Delaunay(padded).simplices]
    middle = corners.mean(axis=1)
    corners = corners[np.all((middle >= 0) & (middle < box), axis=1)]
    u = corners[:, 1] - corners[:, 0]
    v = corners[:, 2] - corners[:, 0]
    areas = np.abs(u[:, 0] * v[:, 1] - u[:, 1] * v[:, 0]) / 2
    sides = np.stack([np.linalg.norm(w, axis=1) for w in (u, v, u - v)])
    return areas, sides.prod(axis=0) / (4 * areas), sides.min(axis=0)


def triangular_lattice(a, nx=24, ny=14):
    cell = np.array([a, np.sqrt(3) * a])
    grid = np.meshgrid(np.arange(nx), np.arange(ny), indexing="ij")
    base = np.stack(grid, axis=-1).reshape(-1, 2)
    points = np.vstack([base * cell, (base + 0.5) * cell])
    lattice_box = np.array([nx, ny]) * cell
    return (points + np.array([0.13, 0.07]) * a) % lattice_box, lattice_box


def fill_sites(sites, box, rng):
    """Repeated random visits to fixed anchoring sites; returns the density."""
    tree = cKDTree(sites, boxsize=box)
    neighbours = tree.query_ball_point(sites, d)
    blocked, count = [False] * len(sites), 0
    for site in rng.integers(len(sites), size=15 * len(sites)).tolist():
        if not blocked[site]:
            count += 1
            for other in neighbours[site]:
                blocked[other] = True
    return count / np.prod(box)


# Limits for every saturated packing, and lattices that reach them
n_hex = 2 / (np.sqrt(3) * d**2)
n_low = 2 / (3 * np.sqrt(3) * d**2)
dense, dense_box = triangular_lattice(d)
dense_areas, dense_radii, dense_sides = triangle_data(dense, dense_box)
assert dense_sides.min() > d * (1 - 1e-9)
assert len(dense_areas) == 2 * len(dense)
assert abs(len(dense) / np.prod(dense_box) - n_hex) < 1e-9
loose, loose_box = triangular_lattice(0.999 * np.sqrt(3) * d)
loose_radii = triangle_data(loose, loose_box)[1]
assert loose_radii.max() < d
assert 1 < len(loose) / np.prod(loose_box) / n_low < 1.003

# Saturated random adsorption in independent boxes
rng = np.random.default_rng(20)
n_boxes = 16
runs = [saturate(rng) for _ in range(n_boxes)]
densities = np.array([len(centres) / area for centres, _ in runs])
n_sat = densities.mean()
n_err = densities.std(ddof=1) / np.sqrt(n_boxes)
all_fluences = np.concatenate([fluences for _, fluences in runs])


def density_at(fluence):
    return np.count_nonzero(all_fluences <= fluence) / (n_boxes * area)


# Saturation and the triangle limits, checked on the finished configurations
largest_hole, smallest_tri, largest_tri = 0.0, np.inf, 0.0
for centres, _ in runs:
    areas, radii, shortest = triangle_data(centres, box)
    assert len(areas) == 2 * len(centres)
    assert abs(areas.sum() / area - 1) < 1e-9
    assert shortest.min() >= d * (1 - 1e-9) and radii.max() < d
    largest_hole = max(largest_hole, radii.max())
    smallest_tri = min(smallest_tri, areas.min())
    largest_tri = max(largest_tri, areas.max())
tri_min, tri_max = np.sqrt(3) / 4 * d**2, 3 * np.sqrt(3) / 4 * d**2
assert tri_min * (1 - 1e-9) <= smallest_tri and largest_tri < tri_max
assert n_low < n_sat < n_hex
assert abs(n_sat - 1.42) < 0.01 and abs(n_hex - 2.36) < 0.005

# At low coverage each disk blocks about four times its own area
early = runs[0][0][:88]
probe = rng.random((200000, 2)) * side
hit = cKDTree(early, boxsize=box).query(probe, distance_upper_bound=d)[0]
block_ratio = np.isfinite(hit).mean() / (len(early) * disk_area / area)
assert 3.8 < block_ratio < 4.05

# Late deficit falls as F^(-1/2)
deficit_1, deficit_2 = n_sat - density_at(100), n_sat - density_at(10000)
slope = np.log(deficit_2 / deficit_1) / np.log(100)
assert abs(slope + 0.5) < 0.06

# Direct simulation over the whole surface, extrapolated with that law
direct_50, direct_200 = [], []
for _ in range(3):
    centres = np.empty((0, 2))
    for batch in range(40):
        trial = rng.random((int(round(5 * area)), 2)) * side
        kept = accepted_arrivals(centres, trial, box)
        centres = np.vstack([centres, trial[kept]])
        if batch == 9:
            direct_50.append(len(centres) / area)
    direct_200.append(len(centres) / area)
n_direct = np.mean(direct_200)
n_extrapolated = 2 * n_direct - np.mean(direct_50)
assert abs(n_direct - density_at(200)) < 0.02
assert abs(n_extrapolated - n_sat) < 0.03

# Discrete anchoring sites
site_density = 5.0
n_random_sites = np.mean([
    fill_sites(rng.random((int(round(site_density * area)), 2)) * side, box, rng)
    for _ in range(3)])
assert abs(n_random_sites / density_at(site_density) - 1) < 0.03
m = 94
spacing = 1 / np.sqrt(site_density)
grid = np.meshgrid(np.arange(m), np.arange(m), indexing="ij")
square = (np.stack(grid, axis=-1).reshape(-1, 2) + 0.5) * spacing
square_box = np.array([m, m]) * spacing
n_square_sites = np.mean([fill_sites(square, square_box, rng) for _ in range(3)])
assert n_random_sites < n_sat and n_square_sites < n_sat

# Rough process conditions
temperature, pressure, mass_u = 500.0, 0.1, 350.0
reaction_probability, pulse, cycle, attempt_rate = 0.01, 1.0, 10.0, 1e13
film_density = 28.0
kT = const.k * temperature
mass = mass_u * const.atomic_mass
flux = pressure * const.torr / np.sqrt(2 * np.pi * mass * kT) * 1e-18
dose = flux * reaction_probability * pulse
n_dose = density_at(dose)
barrier = kT / const.e * np.log(attempt_rate * cycle / 0.01)
event_share = attempt_rate * cycle * np.exp(-barrier * const.e / kT)
assert abs(event_share - 0.01) < 1e-8
contact = 0.65

print(f"disk diameter: {d:.2f} nm; disk area: {disk_area:.4f} nm^2")
print(f"area forbidden to new centres by one disk: {np.pi*d**2:.3f} nm^2")
print(f"blocked area / disk area at low coverage: {block_ratio:.2f}")
print(f"lower limit of any saturated packing: {n_low:.3f} per nm^2")
print(f"hexagonal close packing: {n_hex:.3f} per nm^2")
print(f"hexagonal covered fraction: {n_hex*disk_area:.4f}")
print(f"boxes: {n_boxes}; side of each: {side:.1f} nm")
print(f"disks adsorbed in all boxes: {len(all_fluences)}")
print(f"random saturation density: {n_sat:.4f} per nm^2")
print(f"standard error of that density: {n_err:.4f} per nm^2")
print(f"random covered fraction: {n_sat*disk_area:.4f}")
print(f"constant C = n_sat d^2: {n_sat*d**2:.4f}")
print(f"random / hexagonal density: {n_sat/n_hex:.3f}")
print(f"largest circumradius found: {largest_hole:.5f} nm")
print(f"triangle area limits: {tri_min:.4f} to {tri_max:.4f} nm^2")
print(f"triangle areas found: {smallest_tri:.4f} to {largest_tri:.4f} nm^2")
for fluence in (1, 5, 10, 100, 1000, 10000):
    print(f"density at fluence {fluence} per nm^2: "
          f"{density_at(fluence):.3f} per nm^2")
print(f"exponent of late deficit: {slope:.3f}")
print(f"direct simulation, fluence 50: {np.mean(direct_50):.3f} per nm^2")
print(f"direct simulation, fluence 200: {n_direct:.3f} per nm^2")
print(f"direct simulation, extrapolated: {n_extrapolated:.3f} per nm^2")
print(f"temperature: {temperature:.0f} K; pressure: {pressure:.1f} Torr")
print(f"molecular mass: {mass_u:.0f} u")
print(f"reaction probability on free surface: {reaction_probability:.2f}")
print(f"pulse: {pulse:.0f} s; cycle: {cycle:.0f} s")
print(f"impingement rate: {flux:.3g} per nm^2 per s")
print(f"reactive fluence in pulse: {dose:.0f} per nm^2")
print(f"density after pulse: {n_dose:.3f} per nm^2")
print(f"shortfall from finite dose: {100*(1-n_dose/n_sat):.1f} %")
print(f"saturation density for d = 0.65 nm: {n_sat*(d/0.65)**2:.2f} per nm^2")
print(f"saturation density for d = 0.75 nm: {n_sat*(d/0.75)**2:.2f} per nm^2")
print(f"contact distance after ligand loss: {contact:.2f} nm")
print(f"density at that contact distance: {n_sat*(d/contact)**2:.2f} per nm^2")
print(f"anchoring site density: {site_density:.1f} per nm^2")
print(f"saturation on random sites: {n_random_sites:.3f} per nm^2")
print(f"square site lattice spacing: {spacing:.3f} nm")
print(f"saturation on square site lattice: {n_square_sites:.3f} per nm^2")
print(f"attempt rate for hopping or desorption: {attempt_rate:.0e} per s")
print(f"barrier for 1 % events in a cycle: {barrier:.2f} eV")
print(f"film metal density: {film_density:.0f} atoms per nm^3")
print(f"growth per cycle, random: {n_sat/film_density:.3f} nm")
print(f"growth per cycle, hexagonal: {n_hex/film_density:.3f} nm")
print("all assertions hold")
```

Output:

```
disk diameter: 0.70 nm; disk area: 0.3848 nm^2
area forbidden to new centres by one disk: 1.539 nm^2
blocked area / disk area at low coverage: 3.95
lower limit of any saturated packing: 0.786 per nm^2
hexagonal close packing: 2.357 per nm^2
hexagonal covered fraction: 0.9069
boxes: 16; side of each: 42.0 nm
disks adsorbed in all boxes: 40113
random saturation density: 1.4212 per nm^2
standard error of that density: 0.0015 per nm^2
random covered fraction: 0.5470
constant C = n_sat d^2: 0.6964
random / hexagonal density: 0.603
largest circumradius found: 0.69998 nm
triangle area limits: 0.2122 to 0.6365 nm^2
triangle areas found: 0.2125 to 0.6349 nm^2
density at fluence 1 per nm^2: 0.558 per nm^2
density at fluence 5 per nm^2: 1.001 per nm^2
density at fluence 10 per nm^2: 1.123 per nm^2
density at fluence 100 per nm^2: 1.320 per nm^2
density at fluence 1000 per nm^2: 1.386 per nm^2
density at fluence 10000 per nm^2: 1.411 per nm^2
exponent of late deficit: -0.489
direct simulation, fluence 50: 1.286 per nm^2
direct simulation, fluence 200: 1.351 per nm^2
direct simulation, extrapolated: 1.417 per nm^2
temperature: 500 K; pressure: 0.1 Torr
molecular mass: 350 u
reaction probability on free surface: 0.01
pulse: 1 s; cycle: 10 s
impingement rate: 8.4e+04 per nm^2 per s
reactive fluence in pulse: 840 per nm^2
density after pulse: 1.383 per nm^2
shortfall from finite dose: 2.7 %
saturation density for d = 0.65 nm: 1.65 per nm^2
saturation density for d = 0.75 nm: 1.24 per nm^2
contact distance after ligand loss: 0.65 nm
density at that contact distance: 1.65 per nm^2
anchoring site density: 5.0 per nm^2
saturation on random sites: 0.998 per nm^2
square site lattice spacing: 0.447 nm
saturation on square site lattice: 0.937 per nm^2
attempt rate for hopping or desorption: 1e+13 per s
barrier for 1 % events in a cycle: 1.59 eV
film metal density: 28 atoms per nm^3
growth per cycle, random: 0.051 nm
growth per cycle, hexagonal: 0.084 nm
all assertions hold
```
